\section{Steady surface depletion of an alloy during preferential evaporation}

\subsection{Premises and conventions}

A binary solid A--B evaporates from a plane face into vacuum. The derivation uses the following premises.
\begin{enumerate}
\item The solid is a half-space. Its composition varies only with depth and tends to the bulk value deep inside. The mole fraction of A is $x$, that of B is $1-x$, and the bulk value is $x_{\mathrm b}$, with $0<x_{\mathrm b}<1$.
\item The volume per atom $\Omega$ is the same at all compositions, which is equivalent to a constant molar volume. The number of atoms per volume is then $n=1/\Omega$ everywhere.
\item The interdiffusion coefficient $D>0$ and the temperature $T$ are constant.
\item The solution is ideal, so that the activities at the surface are the mole fractions there.
\item A and B leave as single atoms, none of which return. The evaporation coefficients $\alpha_{\mathrm A}$ and $\alpha_{\mathrm B}$ are positive and do not depend on composition.
\end{enumerate}

The coordinate $y$ is fixed to the deep solid and points into it. The surface lies at $y=s(t)$, the solid fills $y>s(t)$, and the recession speed is $\dot s>0$. Depth below the moving surface is $z=y-s(t)$. Diffusion fluxes $J_{\mathrm A}$ and $J_{\mathrm B}$ count atoms per area and time and are positive along $+y$. Evaporation fluxes $\Phi_{\mathrm A}$ and $\Phi_{\mathrm B}$ are positive for atoms that leave the solid.

\subsection{Transport in the frame of the surface}

Adding the conservation laws of A and B gives
\begin{equation}
\frac{\partial n}{\partial t}=-\frac{\partial}{\partial y}\left(J_{\mathrm A}+J_{\mathrm B}\right).
\end{equation}
The left side vanishes because $n$ is constant, so the total flux is independent of $y$. It is zero in the deep solid, which is at rest and uniform, and therefore zero at every depth. Fick's law in this frame reads
\begin{equation}
J_{\mathrm A}=-nD\,\frac{\partial x}{\partial y}=-J_{\mathrm B},
\end{equation}
and conservation of A becomes
\begin{equation}
\left(\frac{\partial x}{\partial t}\right)_{y}=D\,\frac{\partial^2x}{\partial y^2}.
\end{equation}
At fixed $y$ the depth changes at the rate $-\dot s$. The chain rule gives
\begin{equation}
\left(\frac{\partial x}{\partial t}\right)_{y}
=\left(\frac{\partial x}{\partial t}\right)_{z}-\dot s\,\frac{\partial x}{\partial z},
\end{equation}
so that in the frame of the surface
\begin{equation}
\frac{\partial x}{\partial t}=D\,\frac{\partial^2x}{\partial z^2}+\dot s\,\frac{\partial x}{\partial z}.
\label{eq:transport}
\end{equation}

Two contributions supply the evaporating atoms. The surface sweeps up solid of composition $x_0(t)=x(0,t)$ at speed $\dot s$, and diffusion brings atoms to the surface at the rate $-J_{\mathrm A}$ or $-J_{\mathrm B}$. Hence
\begin{align}
\Omega\Phi_{\mathrm A}&=\dot s\,x_0+D\left.\frac{\partial x}{\partial z}\right|_{0},
\label{eq:balA}\\
\Omega\Phi_{\mathrm B}&=\dot s\,(1-x_0)-D\left.\frac{\partial x}{\partial z}\right|_{0}.
\label{eq:balB}
\end{align}
Their sum fixes the recession speed,
\begin{equation}
\dot s=\Omega\left(\Phi_{\mathrm A}+\Phi_{\mathrm B}\right).
\label{eq:speed}
\end{equation}

\subsection{The steady profile and the evaporated composition}

In the steady state $\dot s=v$ is constant and $x$ depends on $z$ alone. Equation~\eqref{eq:transport} becomes
\begin{equation}
\frac{\mathrm d}{\mathrm dz}\left(D\,\frac{\mathrm dx}{\mathrm dz}+v\,x\right)=0,
\end{equation}
and one integration gives
\begin{equation}
D\,\frac{\mathrm dx}{\mathrm dz}+v\,x=C.
\label{eq:first}
\end{equation}
The general solution of this first-order equation is
\begin{equation}
x(z)=\frac{C}{v}+K\,\mathrm e^{-vz/D}.
\end{equation}
The exponential vanishes at large depth because $v$ and $D$ are positive. The condition $x\to x_{\mathrm b}$ then requires $C=v\,x_{\mathrm b}$. With the surface value $x(0)=x_{\mathrm s}$ the second constant is $K=x_{\mathrm s}-x_{\mathrm b}$, and
\begin{equation}
x(z)=x_{\mathrm b}+\left(x_{\mathrm s}-x_{\mathrm b}\right)\mathrm e^{-vz/D}.
\label{eq:profile}
\end{equation}
The decay length is $\ell=D/v$.

At $z=0$ the left side of Eq.~\eqref{eq:first} is the right side of Eq.~\eqref{eq:balA}. Since $C=v\,x_{\mathrm b}$, Eqs.~\eqref{eq:balA} and~\eqref{eq:speed} give
\begin{equation}
\Omega\Phi_{\mathrm A}=v\,x_{\mathrm b},\qquad
\Omega\Phi_{\mathrm B}=v\,(1-x_{\mathrm b}),\qquad
\frac{\Phi_{\mathrm A}}{\Phi_{\mathrm B}}=\frac{x_{\mathrm b}}{1-x_{\mathrm b}}.
\label{eq:stoich}
\end{equation}
Steady evaporation is therefore stoichiometric: the vapour leaves with the composition of the bulk. This step uses conservation and the steady profile, and no rate law for evaporation.

\subsection{Surface composition and recession speed}

The rate law follows from the balance between evaporation and condensation at equilibrium. In a vapour of atoms of mass $m$ and pressure $p$, the density is $p/(k_{\mathrm B}T)$. The Maxwell distribution of the velocity component $w$ normal to the surface gives the number of impacts per area and time,
\begin{equation}
\frac{p}{k_{\mathrm B}T}\int_0^\infty w\,\sqrt{\frac{m}{2\pi k_{\mathrm B}T}}\;
\mathrm e^{-mw^2/(2k_{\mathrm B}T)}\,\mathrm dw
=\frac{p}{\sqrt{2\pi mk_{\mathrm B}T}}.
\end{equation}
Over an ideal solution the equilibrium pressures are $x_0p_{\mathrm A}$ and $(1-x_0)p_{\mathrm B}$ by Raoult's law, where $p_{\mathrm A}$ and $p_{\mathrm B}$ are the vapour pressures of the pure solids. At equilibrium the evaporation flux equals the condensing fraction $\alpha_i$ of the impacts. The evaporation flux is taken to depend on the temperature and the surface composition alone, so it keeps this value in vacuum:
\begin{equation}
\Omega\Phi_{\mathrm A}=u_{\mathrm A}x_0,\qquad
\Omega\Phi_{\mathrm B}=u_{\mathrm B}(1-x_0),\qquad
u_i=\frac{\alpha_i\,\Omega\,p_i}{\sqrt{2\pi m_ik_{\mathrm B}T}}.
\label{eq:hk}
\end{equation}
By Eq.~\eqref{eq:speed}, $u_i$ is the recession speed of pure $i$ with atomic volume $\Omega$.

In the steady state $x_0=x_{\mathrm s}$. Inserting Eq.~\eqref{eq:hk} into the flux ratio of Eq.~\eqref{eq:stoich}, with $r=u_{\mathrm A}/u_{\mathrm B}$, gives
\begin{equation}
\frac{r\,x_{\mathrm s}}{1-x_{\mathrm s}}=\frac{x_{\mathrm b}}{1-x_{\mathrm b}}.
\end{equation}
Cross-multiplication leaves a linear equation for $x_{\mathrm s}$ with the single solution
\begin{equation}
x_{\mathrm s}=\frac{x_{\mathrm b}}{x_{\mathrm b}+r\,(1-x_{\mathrm b})}.
\label{eq:xs}
\end{equation}
Subtracting this from $x_{\mathrm b}$ yields
\begin{equation}
x_{\mathrm b}-x_{\mathrm s}=(r-1)(1-x_{\mathrm b})\,x_{\mathrm s},
\label{eq:depl}
\end{equation}
so the surface is depleted in A when $r>1$ and enriched in A when $r<1$.

The speed follows from the separate fluxes. Equations~\eqref{eq:stoich} and~\eqref{eq:hk} give $x_{\mathrm s}=v\,x_{\mathrm b}/u_{\mathrm A}$ and $1-x_{\mathrm s}=v\,(1-x_{\mathrm b})/u_{\mathrm B}$. Their sum is unity, hence
\begin{equation}
\frac1v=\frac{x_{\mathrm b}}{u_{\mathrm A}}+\frac{1-x_{\mathrm b}}{u_{\mathrm B}}.
\label{eq:v}
\end{equation}
The steady speed is the harmonic mean of the two pure speeds, weighted with the bulk composition. It does not contain $D$; the diffusivity sets the depth of the altered zone through $\ell=D/v$.

\subsection{Absence of growing modes}

A small disturbance of the steady state changes both the profile and the speed. Let $q=u_{\mathrm A}-u_{\mathrm B}$. Equations~\eqref{eq:speed} and~\eqref{eq:hk} give $\dot s=u_{\mathrm B}+q\,x_0$, and Eq.~\eqref{eq:balA} then becomes
\begin{equation}
D\left.\frac{\partial x}{\partial z}\right|_0=q\,x_0(1-x_0).
\label{eq:bc}
\end{equation}
Applied to the steady profile, this condition gives its slope as
\begin{equation}
\frac{\mathrm dx}{\mathrm dz}=\frac{q\,x_{\mathrm s}(1-x_{\mathrm s})}{D}\,\mathrm e^{-vz/D}.
\end{equation}
Add to the steady profile a disturbance $\phi(z)\,\mathrm e^{\sigma t}$ that vanishes at large depth. The speed changes by $q\,\phi(0)\,\mathrm e^{\sigma t}$. To first order, Eqs.~\eqref{eq:transport} and~\eqref{eq:bc} require
\begin{align}
\sigma\phi&=D\phi''+v\phi'+\frac{q^2x_{\mathrm s}(1-x_{\mathrm s})}{D}\,\phi(0)\,\mathrm e^{-vz/D},
\label{eq:mode}\\
D\phi'(0)&=q\,(1-2x_{\mathrm s})\,\phi(0).
\label{eq:modebc}
\end{align}

Suppose that $\operatorname{Re}\sigma>0$. The homogeneous part of Eq.~\eqref{eq:mode} has solutions $\mathrm e^{-\lambda z}$ with $\sigma=\lambda(D\lambda-v)$. An imaginary root $\lambda=\mathrm i\kappa$ would give $\operatorname{Re}\sigma=-D\kappa^2\le0$, so no root crosses the imaginary axis while $\sigma$ stays in the right half-plane. For real $\sigma>0$ one root is positive and the other negative. Hence exactly one root has $\operatorname{Re}\lambda>0$, and decay at depth selects it. Since $\mathrm e^{-vz/D}$ is annihilated by $D\,\mathrm d^2/\mathrm dz^2+v\,\mathrm d/\mathrm dz$, the solution is
\begin{equation}
\phi=\left[\phi(0)-B\right]\mathrm e^{-\lambda z}+B\,\mathrm e^{-vz/D},\qquad
B=\frac{q^2x_{\mathrm s}(1-x_{\mathrm s})}{D\sigma}\,\phi(0).
\end{equation}
If $\phi(0)=0$, then $B=0$ and $\phi$ vanishes identically. Otherwise set $\phi(0)=1$ and $\mu=D\lambda$. Condition~\eqref{eq:modebc} becomes
\begin{equation}
-\mu+\frac{q^2x_{\mathrm s}(1-x_{\mathrm s})}{\mu}=q\,(1-2x_{\mathrm s}),
\end{equation}
which factorises into
\begin{equation}
\left(\mu-q\,x_{\mathrm s}\right)\left[\mu+q\,(1-x_{\mathrm s})\right]=0.
\end{equation}
For $q>0$ the root with positive real part is $\mu=q\,x_{\mathrm s}$. With $v=u_{\mathrm B}+q\,x_{\mathrm s}$ it gives
\begin{equation}
\sigma=\frac{\mu(\mu-v)}{D}=-\frac{q\,x_{\mathrm s}u_{\mathrm B}}{D}<0.
\end{equation}
For $q<0$ the root is $\mu=-q\,(1-x_{\mathrm s})$. With $v=u_{\mathrm A}-q\,(1-x_{\mathrm s})$ it gives $\sigma=q\,(1-x_{\mathrm s})u_{\mathrm A}/D<0$. For $q=0$ both roots vanish. Each case contradicts $\operatorname{Re}\sigma>0$, so the steady state has no growing mode of this form.

\subsection{Material lost before the depletion is complete}

Take $r>1$ and a solid that starts with the uniform composition $x_{\mathrm b}$. The missing amount of A, expressed as a thickness of pure A, is
\begin{equation}
\Delta(t)=\int_0^\infty\left[x_{\mathrm b}-x(z,t)\right]\mathrm dz.
\end{equation}
Differentiation, Eq.~\eqref{eq:transport} and the vanishing of $\partial x/\partial z$ at large depth lead to
\begin{equation}
\frac{\mathrm d\Delta}{\mathrm dt}
=D\left.\frac{\partial x}{\partial z}\right|_0+\dot s\,x_0-\dot s\,x_{\mathrm b}
=\Omega\Phi_{\mathrm A}-\dot s\,x_{\mathrm b}.
\end{equation}
Because $\Phi_{\mathrm B}\ge0$, Eq.~\eqref{eq:speed} gives $\Omega\Phi_{\mathrm A}\le\dot s$. Integration from the uniform start, with $L$ the receded distance, yields $\Delta\le(1-x_{\mathrm b})L$. The steady profile~\eqref{eq:profile} has
\begin{equation}
\Delta_\infty=\left(x_{\mathrm b}-x_{\mathrm s}\right)\frac Dv .
\end{equation}
With Eq.~\eqref{eq:depl}, the surface must therefore recede by at least
\begin{equation}
L_{\min}=\frac{\Delta_\infty}{1-x_{\mathrm b}}=(r-1)\,x_{\mathrm s}\,\frac Dv
\label{eq:lmin}
\end{equation}
before the depletion reaches its steady amount. For $r>1$ the speed $\dot s=u_{\mathrm B}+q\,x_0$ does not exceed $u_{\mathrm A}$, so this takes at least the time $t_{\min}=L_{\min}/u_{\mathrm A}$.

\subsection{Numerical illustration: a model copper--nickel alloy}

Let A be copper and B nickel, with atomic masses 63.546 and 58.693 amu, at $T=$ 1200 K and a bulk copper fraction of 0.7. The remaining parameters are assumed: a vapour pressure of 0.001 Pa for pure A, a ratio $p_{\mathrm A}/p_{\mathrm B}$ of 1000, evaporation coefficients of 1 for both components, an atomic volume of 0.0115 nm$^3$, and an interdiffusion coefficient of 1000 nm$^2$/s. The results belong to this model alloy.

Equation~\eqref{eq:hk} gives pure recession speeds $u_{\mathrm A}$ of 395 nm and $u_{\mathrm B}$ of 0.411 nm per hour, with the ratio $r=$ 961. From Eqs.~\eqref{eq:xs} and~\eqref{eq:v} follow
\begin{itemize}
\item a surface copper content of 0.242 atomic per cent, against 70 in the bulk;
\item a steady recession speed of 1.37 nm per hour;
\item a decay length $D/v$ of 2.63 mm.
\end{itemize}
At one decay length below the surface the copper content is 44.3 atomic per cent. The deviation from the bulk falls to one hundredth of its surface value at a depth of $(D/v)\ln100$, which is 12.1 mm. The evaporated flux ratio $\Phi_{\mathrm A}/\Phi_{\mathrm B}$ is 2.33, equal to the bulk ratio, although pure A evaporates faster than pure B by the factor $r$.

Starting from a uniform solid, Eq.~\eqref{eq:lmin} requires a recession of at least 6.12 mm before the steady amount of depletion is present. The lower bound $t_{\min}$ is 1.77 years, with a year counted as 365 days. At the steady speed the surface needs 220 years to recede by one decay length. In this model the stoichiometric regime thus belongs to solids that are thick on the scale of 2.63 mm and are held at temperature for years.